# Band-Centre Shift of a Nearly Filled d Band at an fcc(111) Surface: test program

```python
"""Shift of the d-band centre at an fcc(111) surface.

Result under test (rectangular band, second-moment width, neutral atoms):
    shift = (f - 1/2) * W_b * (1 - sqrt(z_s / z_b))
f    : filled fraction of the d band     W_b : bulk band width (eV)
z_s  : neighbours of a surface atom      z_b : neighbours of a bulk atom
All energies are in eV and measured from the Fermi level unless stated.
Independent roads: a five-orbital tight-binding slab and explicit counting of
levels. Diagonalization of an adsorbate level coupled to a band takes the shift
as given and shows its effect on a bond energy.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq, root
from scipy.special import expit

filling = 0.9
bulk_width = 7.0

# ---------- geometry: nearest neighbours at unit distance ----------
neighbours = []
for a, b in ((0, 1), (0, 2), (1, 2)):
    for sa in (1, -1):
        for sb in (1, -1):
            r = np.zeros(3)
            r[a], r[b] = sa, sb
            neighbours.append(r / np.sqrt(2))
neighbours = np.array(neighbours)
normal = np.ones(3) / np.sqrt(3)
spacing = np.max(neighbours @ normal)
layer_step = np.rint(neighbours @ normal / spacing).astype(int)
z_bulk = len(neighbours)
z_surface = int(np.sum(layer_step <= 0))
z_plane = int(np.sum(layer_step == 0))
assert (z_bulk, z_surface) == (12, 9)

# ---------- derived formulas ----------
surface_width = bulk_width * np.sqrt(z_surface / z_bulk)


def formula_shift(f):
    return (f - 0.5) * bulk_width * (1 - np.sqrt(z_surface / z_bulk))


shift = formula_shift(filling)
bulk_centre = -(filling - 0.5) * bulk_width
surface_centre = bulk_centre + shift

# ---------- d-d hopping blocks from symmetric traceless tensors ----------
tensors = np.zeros((5, 3, 3))
for i, (a, b) in enumerate(((0, 1), (1, 2), (0, 2))):
    tensors[i, a, b] = tensors[i, b, a] = 1 / np.sqrt(2)
tensors[3] = np.diag([1, -1, 0]) / np.sqrt(2)
tensors[4] = np.diag([-1, -1, 2]) / np.sqrt(6)


def hopping_block(u, sigma, pi, delta):
    """5x5 hopping matrix along unit vector u."""
    def projector(tensor):
        v = np.einsum('aij,ij->a', tensors, tensor)
        return np.outer(v, v)
    p_sigma = projector(np.sqrt(1.5) * (np.outer(u, u) - np.eye(3) / 3))
    perpendicular = np.linalg.svd(u[None, :])[2][1:]
    p_pi = sum(projector((np.outer(u, e) + np.outer(e, u)) / np.sqrt(2))
               for e in perpendicular)
    p_delta = np.eye(5) - p_sigma - p_pi
    return sigma * p_sigma + pi * p_pi + delta * p_delta


# canonical ratios -6 : 4 : -1, scaled so that the bulk variance is W_b^2/12
ratios = np.array([-6.0, 4.0, -1.0])
raw = sum(np.trace(h @ h) / 5
          for h in (hopping_block(u, *ratios) for u in neighbours))
hop = ratios * np.sqrt(bulk_width**2 / 12 / raw)
blocks = np.array([hopping_block(u, *hop) for u in neighbours])

# ---------- k points: half of a shifted mesh, the rest by inversion ----------
mesh, layers, smearing = 16, 9, 0.1
plane_vectors = np.array([[1, -1, 0], [0, 1, -1]]) / np.sqrt(2)
reciprocal = 2 * np.pi * np.linalg.pinv(plane_vectors)
k_plane = np.array([reciprocal @ np.array([(i + 0.5) / mesh, (j + 0.5) / mesh])
                    for i in range(mesh // 2) for j in range(mesh)])

slab = np.zeros((len(k_plane), 5 * layers, 5 * layers), complex)
for r, step, block in zip(neighbours, layer_step, blocks):
    phase = np.exp(1j * k_plane @ r)[:, None, None]
    for i in range(layers):
        j = i + step
        if 0 <= j < layers:
            slab[:, 5*i:5*i+5, 5*j:5*j+5] += phase * block

# ---------- second moments of surface and middle layers ----------
square_diag = np.einsum('kij,kji->i', slab, slab).real / len(k_plane)
layer_moment = square_diag.reshape(layers, 5).mean(axis=1)
moment_ratio = layer_moment[0] / layer_moment[layers // 2]
assert abs(moment_ratio - z_surface / z_bulk) < 1e-10

# ---------- neutral shift by counting levels of a uniform ladder ----------
ladder = np.linspace(-bulk_width / 2, bulk_width / 2, 200001)
assert abs(np.var(ladder) - bulk_width**2 / 12) < 1e-3
assert abs(np.var(ladder) - layer_moment[layers // 2]) < 1e-3
narrow = ladder * np.sqrt(moment_ratio)
counted_shift = np.quantile(ladder, filling) - np.quantile(narrow, filling)
assert abs(counted_shift - shift) < 1e-4
fermi_above_centre = np.quantile(ladder, filling)
unshifted_filling = np.mean(narrow < fermi_above_centre)
assert abs(unshifted_filling - (0.5 - bulk_centre / surface_width)) < 1e-4
assert unshifted_filling > filling

# ---------- bulk tight-binding levels on the same in-plane mesh ----------
q = 2 * np.pi / spacing * (np.arange(32) + 0.5) / 32
k_bulk = (k_plane[:, None, :] + q[None, :, None] * normal).reshape(-1, 3)
bulk_h = np.einsum('kr,rab->kab', np.exp(1j * k_bulk @ neighbours.T), blocks)
bulk_levels = np.linalg.eigvalsh(bulk_h).ravel()


def neutral_slab(f):
    """On-site shifts that give every layer the filling f at the bulk E_F."""
    fermi = brentq(lambda e: np.mean(expit((e - bulk_levels) / smearing)) - f,
                   -10, 10)
    half = layers // 2

    def excess(x):
        site = np.concatenate([x, x[:half][::-1]])
        h = slab + np.diag(np.repeat(site, 5))
        energy, vector = np.linalg.eigh(h)
        occupation = expit((fermi - energy) / smearing)
        orbital = np.einsum('kan,kn->a', np.abs(vector)**2, occupation)
        per_layer = orbital.reshape(layers, 5).mean(axis=1) / len(k_plane)
        return per_layer[:half + 1] - f

    start = np.zeros(half + 1)
    start[0] = formula_shift(f)
    solution = root(excess, start, method='hybr')
    assert np.max(np.abs(excess(solution.x))) < 1e-6
    return solution.x, fermi


slab_shift, slab_fermi = neutral_slab(filling)
low_filling = 0.2
slab_shift_low, _ = neutral_slab(low_filling)
assert slab_shift[0] > 0 and shift > 0
assert slab_shift_low[0] < 0 and formula_shift(low_filling) < 0
assert np.max(np.abs(slab_shift[1:])) < 0.5 * slab_shift[0]


# ---------- neglected effects, each sized for this example ----------
def box_filling(centre, width, kt):
    """Thermal filling of a rectangular band, Fermi level at zero."""
    low, high = centre - width / 2, centre + width / 2
    return kt / width * (np.logaddexp(0, -low / kt) - np.logaddexp(0, -high / kt))


def box_centre(width, f, kt):
    return brentq(lambda c: box_filling(c, width, kt) - f, -8, 3, xtol=1e-13)


temperature = 600.0
kt = constants.k * temperature / constants.e
hot_shift = (box_centre(surface_width, filling, kt)
             - box_centre(bulk_width, filling, kt))
assert abs(hot_shift - shift) < 1e-4

cold = 1e-3
stiffness = 5.0
soft_shift = brentq(lambda d: d - stiffness * 10 * (
    box_filling(bulk_centre + d, surface_width, cold) - filling), 0, 1)
soft_formula = shift / (1 + surface_width / (10 * stiffness))
assert abs(soft_shift - soft_formula) < 1e-6

extra_electrons = 0.1
sp_shift = box_centre(surface_width, filling + extra_electrons / 10, cold) - bulk_centre

contraction = 0.01
relaxed_sum = 0.0
for r, step in zip(neighbours, layer_step):
    if step <= 0:
        moved = r - contraction * (r @ normal) * normal
        relaxed_sum += np.linalg.norm(moved)**(-10)
relaxed_width = bulk_width * np.sqrt(relaxed_sum / z_bulk)
relaxed_shift = box_centre(relaxed_width, filling, cold) - bulk_centre


def spin_matrices(j):
    m = np.arange(j, -j - 1, -1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.diag(m), raising


lz, lplus = spin_matrices(2.0)
sz, splus = spin_matrices(0.5)
l_dot_s = np.kron(lz, sz) + (np.kron(lplus, splus.T) + np.kron(lplus.T, splus)) / 2
so_coupling = 0.5
so_moment = so_coupling**2 * np.trace(l_dot_s @ l_dot_s) / 10
assert abs(so_moment - so_coupling**2 * 6 * 0.75 / 3) < 1e-12
total_moment = bulk_width**2 / 12
so_width = np.sqrt(12 * (moment_ratio * (total_moment - so_moment) + so_moment))
so_shift = box_centre(so_width, filling, cold) - bulk_centre

# ---------- filled adsorbate level coupled to the surface band ----------
adsorbate, coupling, count = -4.0, 1.5, 1000


def bond_energy(centre, v):
    """Grand-potential change (two spins) on switching on the coupling v."""
    band = centre + surface_width * ((np.arange(count) + 0.5) / count - 0.5)
    h = np.diag(np.append(band, adsorbate))
    h[-1, :-1] = h[:-1, -1] = v / np.sqrt(count)
    after = np.linalg.eigvalsh(h)
    before = np.append(band, adsorbate)
    return 2 * (np.minimum(after, 0).sum() - np.minimum(before, 0).sum())


weak = 0.2
band_top = surface_centre + surface_width / 2
weak_formula = -2 * weak**2 / surface_width * np.log(
    (band_top - adsorbate) / (-adsorbate))
weak_numeric = bond_energy(surface_centre, weak)
assert abs(weak_numeric / weak_formula - 1) < 0.05
bond_shifted = bond_energy(surface_centre, coupling)
bond_unshifted = bond_energy(bulk_centre, coupling)
assert bond_shifted < bond_unshifted < 0

# ---------- output ----------
molar = constants.e * constants.N_A / 1000


def show(label, value, unit='', form='.3f'):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("d-band filling", filling, form='.2f')
show("bulk width", bulk_width, "eV")
show("bulk neighbours", z_bulk, form='d')
show("surface neighbours", z_surface, form='d')
show("of these in the surface plane", z_plane, form='d')
show("bulk second moment", total_moment, "eV^2")
show("surface second moment (slab)", layer_moment[0], "eV^2")
show("second-moment ratio (slab)", moment_ratio, form='.6f')
show("width ratio", surface_width / bulk_width, form='.4f')
show("surface width", surface_width, "eV")
show("bulk centre from E_F", bulk_centre, "eV")
show("surface centre from E_F", surface_centre, "eV")
show("SHIFT, formula", shift, "eV", '.4f')
show("SHIFT, level counting", counted_shift, "eV", '.4f')
show("SHIFT, converted", shift * molar, "kJ/mol", '.1f')
show("surface filling if centre unshifted", unshifted_filling, form='.4f')
show("excess d electrons if unshifted", 10 * (unshifted_filling - filling))
show("bulk band top from E_F", bulk_centre + bulk_width / 2, "eV")
show("surface band top from E_F", band_top, "eV")
print("-- tight-binding slab, every layer neutral --")
show("layers", layers, form='d')
show("numerical smearing", smearing, "eV", '.2f')
show("dd-sigma hopping", hop[0], "eV")
show("dd-pi hopping", hop[1], "eV")
show("dd-delta hopping", hop[2], "eV")
show("span of sampled bulk levels", np.ptp(bulk_levels), "eV", '.2f')
show("bulk E_F above band centre", slab_fermi, "eV", '.2f')
show("surface-layer shift", slab_shift[0], "eV", '.2f')
show("second-layer shift", slab_shift[1], "eV", '.2f')
show("middle-layer shift", slab_shift[-1], "eV", '.2f')
show("low filling for sign test", low_filling, form='.2f')
show("surface shift at low filling, slab", slab_shift_low[0], "eV", '.2f')
show("same, rectangular formula", formula_shift(low_filling), "eV", '.2f')
print("-- neglected effects: shift with each included --")
show("charge stiffness", stiffness, "eV", '.1f')
show("shift with this stiffness", soft_shift, "eV")
show("d electrons gained from sp band", extra_electrons, form='.2f')
show("shift with this gain", sp_shift, "eV")
show("outer spacing contraction", 100 * contraction, "percent", '.1f')
show("shift with contraction", relaxed_shift, "eV")
show("spin-orbit coupling", so_coupling, "eV", '.2f')
show("spin-orbit second moment", so_moment, "eV^2")
show("shift with spin-orbit", so_shift, "eV")
show("temperature", temperature, "K", '.0f')
show("change of shift by temperature", hot_shift - shift, "eV", '.1e')
print("-- filled adsorbate level on the surface band --")
show("adsorbate level from E_F", adsorbate, "eV", '.1f')
show("coupling", coupling, "eV", '.1f')
show("bond energy, centre shifted", bond_shifted, "eV", '.2f')
show("bond energy, centre unshifted", bond_unshifted, "eV", '.2f')
show("weak coupling for formula test", weak, "eV", '.1f')
show("weak-coupling energy, diagonalized", 1000 * weak_numeric, "meV", '.2f')
show("weak-coupling energy, formula", 1000 * weak_formula, "meV", '.2f')
print("checks complete")
```

Running it gives:

```
d-band filling: 0.90
bulk width: 7.000 eV
bulk neighbours: 12
surface neighbours: 9
of these in the surface plane: 6
bulk second moment: 4.083 eV^2
surface second moment (slab): 3.062 eV^2
second-moment ratio (slab): 0.750000
width ratio: 0.8660
surface width: 6.062 eV
bulk centre from E_F: -2.800 eV
surface centre from E_F: -2.425 eV
SHIFT, formula: 0.3751 eV
SHIFT, level counting: 0.3751 eV
SHIFT, converted: 36.2 kJ/mol
surface filling if centre unshifted: 0.9619
excess d electrons if unshifted: 0.619
bulk band top from E_F: 0.700 eV
surface band top from E_F: 0.606 eV
-- tight-binding slab, every layer neutral --
layers: 9
numerical smearing: 0.10 eV
dd-sigma hopping: -0.935 eV
dd-pi hopping: 0.624 eV
dd-delta hopping: -0.156 eV
span of sampled bulk levels: 8.14 eV
bulk E_F above band centre: 2.58 eV
surface-layer shift: 0.38 eV
second-layer shift: 0.01 eV
middle-layer shift: 0.00 eV
low filling for sign test: 0.20
surface shift at low filling, slab: -0.33 eV
same, rectangular formula: -0.28 eV
-- neglected effects: shift with each included --
charge stiffness: 5.0 eV
shift with this stiffness: 0.335 eV
d electrons gained from sp band: 0.10
shift with this gain: 0.315 eV
outer spacing contraction: 1.0 percent
shift with contraction: 0.347 eV
spin-orbit coupling: 0.50 eV
spin-orbit second moment: 0.375 eV^2
shift with spin-orbit: 0.338 eV
temperature: 600 K
change of shift by temperature: -3.5e-07 eV
-- filled adsorbate level on the surface band --
adsorbate level from E_F: -4.0 eV
coupling: 1.5 eV
bond energy, centre shifted: -0.14 eV
bond energy, centre unshifted: -0.06 eV
weak coupling for formula test: 0.2 eV
weak-coupling energy, diagonalized: -1.87 meV
weak-coupling energy, formula: -1.86 meV
checks complete
```
